# Inferring the current limit of a heated power strap

**Student:** I have current limits for a top-level power strap over a thick dielectric stack, and I want the activation energy, the thermal conductance to the base and the cold-strap limit. The pulses are unipolar and rectangular, with duty $r$. Here is my table.

| Row | Duty $r$ | Peak density at the limit (mA/µm²) | Resistance ratio $q$ at the limit |
|---|---|---|---|
| A (dc) | 1 | 6.15 | 1.024 |
| B | 0.1 | 34.0 | not read |
| C | 0.01 | 152 | 1.164 |

**Lecturer:** These values are made for the exercise and rounded as data are. "Limit" means the peak density at which the median life equals one fixed test life, the same in all rows. The ratio $q$ is the hot resistance over the resistance at the base temperature $T_\mathrm{ref}$ = 400 K. Each density carries an independent standard error of 2 percent, and each $q$ one of 0.001.

The remaining data of the exercise are taken as free of error:

- temperature coefficient of resistance, referred to $T_\mathrm{ref}$: $\beta$ = 0.0028 K⁻¹
- resistivity at $T_\mathrm{ref}$: $\rho_\mathrm{ref}$ = 3.0 × 10⁻⁸ Ω m
- strap width $W$ = 4 µm and thickness $t_m$ = 3 µm
- dielectric thickness $t_\mathrm{ins}$ = 8 µm

## Two conditions, one temperature

**Student:** The dc row needs no model. Its density is the limit $j_0$, and for pulses I divide by $r$.

**Lecturer:** Define $j_0$ first. It is the dc density that gives the test life when the metal itself is at $T_\mathrm{ref}$. Your dc strap has $q>1$, so it is hotter than that.

Take Black's law with exponent 2, acting on the average density: the median life is proportional to $j_\mathrm{avg}^{-2}\exp(Q/k_BT_m)$. Setting the life at $(j_\mathrm{avg},T_m)$ equal to the life at $(j_0,T_\mathrm{ref})$ gives the life condition

$$j_\mathrm{avg}=j_0\,e^{-sx},\qquad s=\frac{Q}{2k_B},\qquad x=\frac1{T_\mathrm{ref}}-\frac1{T_m}.$$

**Student:** And the heating follows the peak density, because that is what flows.

**Lecturer:** It flows for a fraction $r$ of the time. We assume a period so short that $T_m$ stays constant through it, a uniform temperature along the strap, and heat leaving through the dielectric to a base at $T_\mathrm{ref}$. The time-averaged power per length is then $j_\mathrm{rms}^2\rho(T_m)Wt_m$. The heat flow per length is $h\theta$, with

$$\theta=T_m-T_\mathrm{ref},\qquad h=\frac{\kappa W_\mathrm{eff}}{t_\mathrm{ins}},$$

where $\kappa$ is the thermal conductivity of the dielectric and $W_\mathrm{eff}$ the effective width of the heat path. With $\rho=\rho_\mathrm{ref}(1+\beta\theta)$, equality of the two gives the heat condition

$$j_\mathrm{rms}^2=\frac{g\,\theta}{1+\beta\theta},\qquad g=\frac{h}{\rho_\mathrm{ref}Wt_m}.$$

**Student:** So there are two densities and one unknown temperature.

**Lecturer:** The waveform ties them together. For rectangular pulses $j_\mathrm{avg}=r\,j_\mathrm{peak}$ and $j_\mathrm{rms}^2=r\,j_\mathrm{peak}^2$, hence $j_\mathrm{avg}^2/j_\mathrm{rms}^2=r$. Inserting both conditions gives the duty equation

$$r=\frac{j_0^2}{g}\left(\frac1\theta+\beta\right)e^{-2sx},\qquad j_\mathrm{peak}=\frac{j_0e^{-sx}}{r}.$$

Both factors that contain $\theta$ fall as $\theta$ rises, so a duty has at most one temperature.

## Running the model backwards

**Student:** Three unknowns, $s$, $j_0$ and $g$, and three peak densities. I could solve without the resistances.

**Lecturer:** You could try, but then no peak density would be left to test the model. Use the resistances of A and C, and keep B aside. With the cross-section and length fixed, $q=1+\beta\theta$, so

$$\theta=\frac{q-1}{\beta}.$$

The rises are 8.57 K in row A and 58.6 K in row C.

**Student:** Then the heat condition gives $g$ from a single row.

**Lecturer:** Yes. Solve it for $g$ and insert $\theta$:

$$g=\beta\,r\,j_\mathrm{peak}^2\,\frac{q}{q-1}.$$

Row C gives $h=g\rho_\mathrm{ref}Wt_m$ = 1.65 W/(m K). Row A gives 1.63 W/(m K).

**Student:** They differ. Which one is wrong?

**Lecturer:** Propagate the errors before you accuse a row. Take the logarithm of $g$ and differentiate:

$$\delta\ln g=2\varepsilon-\frac{\delta q}{q(q-1)},\qquad \varepsilon=\delta\ln j_\mathrm{peak}.$$

The second term comes from $1/q-1/(q-1)$. With independent errors the two terms add in squares. The standard error is 5.7 percent in row A and 4.0 percent in row C, and the two values agree within their combined error. I keep C for $g$, since its error is smaller, and leave the dc value as a check of the heat condition.

**Student:** So now I know the thermal conductivity of the dielectric.

**Lecturer:** No. In these equations $\kappa$ enters through the product $\kappa W_\mathrm{eff}$. If you assume $\kappa$ = 1.2 W/(m K), then $W_\mathrm{eff}=ht_\mathrm{ins}/\kappa$ = 11.0 µm. Double the assumed $\kappa$ and the inferred width halves, with every predicted current unchanged.

**Student:** Now the activation energy. Do I plot the peak densities?

**Lecturer:** The life condition concerns the average density. Write $L=\ln j_\mathrm{avg}$, with densities in a common unit. Then $L=\ln j_0-sx$ is a straight line, and two rows fix it:

$$s=\frac{L_A-L_C}{x_C-x_A},\qquad \ln j_0=L_A+s\,x_A.$$

The averages are 6.15 mA/µm² in row A and 1.52 mA/µm² in row C. They give $Q=2k_Bs$ = 0.903 eV and $j_0$ = 8.09 mA/µm². Your dc limit lies 24 percent below $j_0$: that is the cost of self-heating at dc.

## Errors in both coordinates

**Student:** The densities are good to 2 percent, so $j_0$ is too.

**Lecturer:** The temperature is uncertain as well, and $j_0$ is an extrapolation to $x=0$. A shift $\delta q$ changes the temperature by $\delta q/\beta$ and $x$ by $\delta q/(\beta T_m^2)$. Collect both displacements of a point from the line:

$$u=\varepsilon+s\,\delta x=\varepsilon+a\,\delta q,\qquad a=\frac{s}{\beta T_m^2}.$$

Differentiating the two-point formula for $s$ gives

$$\delta s=\frac{u_A-u_C}{x_C-x_A}.$$

**Student:** Why a plus sign in $u$? A hotter point lies further right.

**Lecturer:** And the line descends to the right. Moving a point right by $\delta x$ puts it above the old line by $s\,\delta x$, just as raising its density would.

At any fixed $x$ the height of the fitted line is $L_A-s(x-x_A)$, so its error is $u_A-(x-x_A)\,\delta s$. Inserting $\delta s$ gives

$$\delta(\ln j_0-sx)=(1-w)u_A+w\,u_C,\qquad w=\frac{x-x_A}{x_C-x_A}.$$

For $j_0$ itself put $x=0$. Then $w$ is negative and the weight of row A exceeds one. To first order, with independent data errors:

- $Q$ = 0.903 ± 0.020 eV
- $j_0$ = 8.09 ± 0.22 mA/µm²
- $h$ = 1.65 ± 0.067 W/(m K)

## Testing the row kept aside

**Student:** Two points define a line, so your agreement with the data is guaranteed.

**Lecturer:** For the Black line through A and C, yes. Row B was not used. Put $r$ = 0.1 into the duty equation and solve for $\theta$. The root is 27.9 K, and the predicted peak density is 34.5 mA/µm². You measured 34.0 mA/µm².

**Student:** To judge that, I add the squared errors of $j_0$, $Q$ and $g$, each with its own sensitivity.

**Lecturer:** Find the sensitivities first. At fixed $r$ a change in the parameters also moves the temperature. The logarithm of the duty equation gives

$$0=2\,\delta(\ln j_0-sx)-\delta\ln g-\frac{1+S}{\theta(1+\beta\theta)}\,\delta\theta,\qquad S=\frac{Q\,\theta(1+\beta\theta)}{k_BT_m^2},$$

where $\delta(\ln j_0-sx)$ is taken at fixed $x$. The peak density responds directly and through the temperature:

$$\delta\ln j_\mathrm{peak}=\delta(\ln j_0-sx)-\frac{s}{T_m^2}\,\delta\theta.$$

Eliminate $\delta\theta$:

$$\delta\ln j_\mathrm{peak}=\frac{\delta(\ln j_0-sx)}{1+S}+\frac{S}{2(1+S)}\,\delta\ln g.$$

**Student:** So $S$ decides which error matters.

**Lecturer:** Yes. For $S\to0$ the limit inherits the error of the Black line. For large $S$ it inherits half the relative error of $g$.

But the three parameters share data: row A enters both $s$ and $j_0$, and row C enters all three. So insert the data errors, collect the coefficient of each reading, and only then square:

$$\delta\ln j_\mathrm{peak}=\frac{(1-w)(\varepsilon_A+a_A\delta q_A)+(w+S)\varepsilon_C}{1+S}+\left[\frac{w\,a_C}{1+S}-\frac{S}{2(1+S)\,q_C(q_C-1)}\right]\delta q_C.$$

**Student:** The bracket has two signs. Does a wrong resistance in row C partly repair itself?

**Lecturer:** In this prediction it does. Reading $q_C$ too high raises the Black line and lowers $g$, and the two effects oppose each other. The total error is 1.65 percent, while your recipe with independent parameters would give 1.78 percent.

The prediction is therefore 34.5 ± 0.57 mA/µm², against a measured 34.0 ± 0.68 mA/µm². The difference is smaller than the combined standard error, so row B is compatible with the model.

**Student:** Then row B also confirms the exponent 2 in Black's law.

**Lecturer:** It can't. With a general exponent $n$, equal life gives $j_\mathrm{avg}=j_0\exp[-(Q/nk_B)x]$. All rows have the same life, so they determine $Q/n$. Change $n$ and the inferred $Q$ changes in proportion, while the prediction for row B stays where it was. The value of $Q$ above rests on the premise $n=2$.

## What the duty does to the limit

**Student:** Can I at least keep $j_0/r$ as a rule for short pulses?

**Lecturer:** In row C it would allow 5.33 times the measured peak density. The rule belongs to weak heating. Since $e^{-2sx}\le1$, the duty equation gives

$$\frac{\theta}{1+\beta\theta}\le\frac{j_0^2}{g\,r}.$$

If the right side tends to zero, so does $\theta$, and $j_\mathrm{peak}\to j_0/r$.

**Student:** And for small duty it becomes $r^{-1/2}$, because heating fixes the rms density.

**Lecturer:** It moves towards that. Differentiate both $\ln j_\mathrm{peak}$ and $\ln r$ with respect to $\theta$ and divide:

$$\frac{d\ln j_\mathrm{peak}}{d\ln r}=-\frac{2+S}{2(1+S)}.$$

This is $-1$ for $S\to0$ and $-1/2$ for $S\to\infty$. At row B it is −0.684, at row C −0.614.

**Student:** So with still shorter pulses it reaches $-1/2$?

**Lecturer:** Not in this model. Write $S$ as $2s$ times $\theta/T_m$ times $(1+\beta\theta)/T_m$. The first ratio rises with $\theta$. The second rises too, because $\beta T_\mathrm{ref}$ = 1.12 exceeds one. So $S$ grows as the duty falls, but its limit for $\theta\to\infty$ is $2s\beta=\beta Q/k_B$ = 29.3. The slope stays below −0.516, since the rms density itself still creeps up with temperature.

## From test life to service life

**Student:** My service life is 100 times the test life. With $n=2$ I divide every limit by the square root of that.

**Lecturer:** Divide $j_0$ by it, because $j_0$ is defined at a fixed metal temperature. Your pulsed limits are not. At a lower current the strap runs cooler, and cooling gives back some of the current.

For the same base temperature, replace $j_0$ by $j_0/\sqrt{F}$, where $F$ is the ratio of the lives, and solve the duty equation again at the duty of row B. The rise drops to 1.31 K, and the service limit is 7.75 mA/µm². Your scaling of the predicted test limit would give 3.45 mA/µm².

**Student:** Is that result as well determined as the prediction for row B?

**Lecturer:** The same error formula answers that, because a fixed factor in $j_0$ adds no error to its logarithm. Evaluate $w$ and $S$ at the new temperature. These are the contributions of one standard error in each reading to the peak density, in percent:

| Reading | Test life, duty of row B | Service life, same duty |
|---|---|---|
| $j_\mathrm{peak}$, row A | 0.43 | 2.1 |
| $q$, row A | 0.24 | 1.2 |
| $j_\mathrm{peak}$, row C | 1.6 | −0.15 |
| $q$, row C | −0.030 | −0.16 |
| Sum in squares | 1.6 | 2.5 |

**Student:** The important row has changed.

**Lecturer:** Because $S$ has fallen from 1.72 to 0.0858. At the test life the peak density of row C contributes most, through $g$ and the hot end of the Black line. At the service life the dc row contributes most, through the extrapolation to a nearly cold strap.

**Student:** So to sharpen the service limit, I repeat the dc measurement.

**Lecturer:** Yes, its density first. The projected limit is 7.75 ± 0.19 mA/µm², under the premises that $n=2$ holds up to the service life and that $Q$, $g$ and the base temperature stay the same.